# Majorana's theorem: spin-j transition probabilities from the spin-1/2 flip probability: a program that tests the result

```python
# Majorana's theorem. For H(t) = w(t).J (hbar = 1, any vector function w) the spin-j
# propagator is U_j = D^j(u), where u = [[a,-b*],[b,a*]] is the spin-1/2 propagator
# in the same w(t). Hence P(m->m') = d^j_{m'm}(beta)^2 with sin^2(beta/2) = p = |b|^2.
# Symbols: n = 2j; row r means m' = j - r, column c means m = j - c;
# d^j(beta) = exp(-i beta Jy). Units: microtesla, microsecond, rad/microsecond.
# Direct side: numerical integration of the spin-j Schroedinger equation.
import numpy as np
import sympy as sp
from math import factorial as F, comb
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.constants import physical_constants, hbar


def spin(n):
    j = n / 2
    m = j - np.arange(n + 1)
    Jp = np.diag(np.sqrt((j - m[1:]) * (j + m[1:] + 1)), 1).astype(complex)
    Jm = Jp.conj().T
    return (Jp + Jm) / 2, (Jp - Jm) / 2j, np.diag(m).astype(complex)


def evolve(w, n, t0, t1, q=0.0):
    Jx, Jy, Jz = spin(n)
    Q = q * Jz @ Jz

    def rhs(t, v):
        wx, wy, wz = w(t)
        return (-1j * (wx * Jx + wy * Jy + wz * Jz + Q) @ v.reshape(n + 1, n + 1)).ravel()
    s = solve_ivp(rhs, (t0, t1), np.eye(n + 1, dtype=complex).ravel(),
                  method="DOP853", rtol=1e-11, atol=1e-12)
    return s.y[:, -1].reshape(n + 1, n + 1)


def krange(n, r, c):
    return range(max(0, c - r), min(n - r, c) + 1)


def denom(n, r, c, k):
    return F(n - r - k) * F(r - c + k) * F(k) * F(c - k)


def norm2(n, r, c):
    return F(n - r) * F(r) * F(n - c) * F(c)


def terms(a, b, n, r, c):
    return [np.sqrt(norm2(n, r, c)) * a ** (n - r - k) * b ** (r - c + k)
            * (-np.conj(b)) ** k * np.conj(a) ** (c - k) / denom(n, r, c, k)
            for k in krange(n, r, c)]


def D_formula(a, b, n):
    return np.array([[sum(terms(a, b, n, r, c)) for c in range(n + 1)] for r in range(n + 1)])


def d_formula(beta, n):
    return D_formula(np.cos(beta / 2), np.sin(beta / 2), n).real


def P_poly(p, n):
    return np.array([[norm2(n, r, c) * sum(
        (-1) ** (k + l) * (1 - p) ** (n + c - r - k - l) * p ** (r - c + k + l)
        / (denom(n, r, c, k) * denom(n, r, c, l))
        for k in krange(n, r, c) for l in krange(n, r, c))
        for c in range(n + 1)] for r in range(n + 1)])


def beta_of(p):
    return 2 * np.arcsin(np.sqrt(p))


def axis_states(vec, n):
    J = spin(n)
    return np.linalg.eigh(sum(vec[i] * J[i] for i in range(3)))[1][:, ::-1]


def row(v):
    return " ".join("%.5f" % z for z in v)


# ---- symbolic: substitution on polynomials is multiplicative, generators are J
x, y, eps = sp.symbols("x y eps")


def D_sym(u, n):
    M = sp.zeros(n + 1, n + 1)
    for c in range(n + 1):
        f = sp.Poly(sp.expand((u[0, 0] * x + u[1, 0] * y) ** (n - c)
                              * (u[0, 1] * x + u[1, 1] * y) ** c), x, y)
        for r in range(n + 1):
            M[r, c] = f.coeff_monomial(x ** (n - r) * y ** r) * sp.sqrt(
                sp.Rational(F(n - r) * F(r), F(n - c) * F(c)))
    return M


us, vs = sp.symbols("u0:4"), sp.symbols("v0:4")
Us, Vs = sp.Matrix(2, 2, us), sp.Matrix(2, 2, vs)
assert (D_sym(Us, 3) * D_sym(Vs, 3) - D_sym(Us * Vs, 3)).expand() == sp.zeros(4, 4)
for n in (2, 3, 4):
    gen = sp.lambdify(us, sp.diff(D_sym(sp.eye(2) + eps * Us, n), eps).subs(eps, 0), "numpy")
    for half_sigma, Jk in zip(spin(1), spin(n)):
        G = np.array(gen(*(-1j * half_sigma).ravel()), dtype=complex)
        assert np.abs(G + 1j * Jk).max() < 1e-13

# ---- the real sum equals exp(-i beta Jy)
for n in range(1, 9):
    for bb in (0.3, 1.7, 3.0):
        assert np.abs(d_formula(bb, n) - expm(-1j * bb * spin(n)[1])).max() < 1e-12

# ---- irregular three-component field with a jump
rng = np.random.default_rng(7)
amp, frq, pha = rng.normal(size=(3, 3)), rng.uniform(0.2, 3, (3, 3)), rng.uniform(0, 6, (3, 3))
w1 = lambda t: (amp * np.cos(frq * t + pha)).sum(axis=1)
w2 = lambda t: w1(t) + np.array([0.8, -0.5, 0.3 * t])
prop = lambda n: evolve(w2, n, 2.0, 5.0) @ evolve(w1, n, 0.0, 2.0)
u = prop(1)
a, b = u[0, 0], u[1, 0]
assert abs(u[1, 1] - np.conj(a)) < 1e-9 and abs(u[0, 1] + np.conj(b)) < 1e-9
assert abs(abs(a) ** 2 + abs(b) ** 2 - 1) < 1e-9
p_irr = abs(b) ** 2
alpha, gamma = np.angle(b) - np.angle(a), -np.angle(a) - np.angle(b)
ni, nf = np.array([1.0, 2.0, -0.5]), np.array([-0.3, 0.4, 1.0])
p_ax = abs((axis_states(nf, 1).conj().T @ u @ axis_states(ni, 1))[1, 0]) ** 2
print("irregular field: p (z axes) = %.6f, p (tilted axes) = %.6f" % (p_irr, p_ax))
for n in (2, 3, 4, 7):
    U = prop(n)
    P = abs(U) ** 2
    m = n / 2 - np.arange(n + 1)
    d = d_formula(beta_of(p_irr), n)
    e_amp = np.abs(U - D_formula(a, b, n)).max()
    euler = np.exp(-1j * alpha * m)[:, None] * d * np.exp(-1j * gamma * m)[None, :]
    e_P = np.abs(P - d ** 2).max()
    P_ax = abs(axis_states(nf, n).conj().T @ U @ axis_states(ni, n)) ** 2
    e_ax = np.abs(P_ax - d_formula(beta_of(p_ax), n) ** 2).max()
    assert e_amp < 1e-8 and e_P < 1e-8 and e_ax < 1e-8
    assert np.abs(U - euler).max() < 1e-8
    assert np.abs(P - P_poly(p_irr, n)).max() < 1e-8
    binom = [comb(n, r) * p_irr ** r * (1 - p_irr) ** (n - r) for r in range(n + 1)]
    assert np.abs(P[:, 0] - binom).max() < 1e-8
    assert np.abs(P - P.T).max() < 1e-8 and np.abs(P - P[::-1, ::-1]).max() < 1e-8
    assert np.abs(m @ P - m * (1 - 2 * p_irr)).max() < 1e-8
    if n == 2:
        assert abs(P[1, 1] - (1 - 2 * p_irr) ** 2) < 1e-8
        assert abs(P[0, 1] - 2 * p_irr * (1 - p_irr)) < 1e-8
    print("  j=%.1f max error: amplitude %.0e, P %.0e, P tilted %.0e" % (n / 2, e_amp, e_P, e_ax))

# ---- example A: rotating field, j = 2
g, n = 0.5, 4
gyro = g * physical_constants["Bohr magneton"][0] / hbar * 1e-12
B0, B1, wd, T = 100.0, 10.0, 4.2, 5.0
w0, wr = gyro * B0, gyro * B1
det = w0 - wd
Om = np.hypot(wr, det)
wA = lambda t: (wr * np.cos(wd * t), wr * np.sin(wd * t), w0)
p_rabi = lambda t: (wr / Om) ** 2 * np.sin(Om * t / 2) ** 2
pA = p_rabi(T)
pA_num = abs(evolve(wA, 1, 0, T)[1, 0]) ** 2
assert abs(pA - pA_num) < 1e-9
bA = beta_of(pA)
PA = abs(evolve(wA, n, 0, T)) ** 2
errA = np.abs(PA - d_formula(bA, n) ** 2).max()
assert errA < 1e-8
err_wrong = np.abs(PA - d_formula(Om * T, n) ** 2).max()
assert err_wrong > 0.02
m = n / 2 - np.arange(n + 1)
print("A: j = %g, g = %g, g*muB/hbar = %.7f rad/(us uT)" % (n / 2, g, gyro))
print("B0 = %g uT, B1 = %g uT, drive = %g rad/us, t = %g us" % (B0, B1, wd, T))
print("w0 = %.6f, w1 = %.6f rad/us" % (w0, wr))
print("detuning = %.6f, Omega = %.6f rad/us" % (det, Om))
print("w1^2/Omega^2 = %.6f, sin^2(Omega t/2) = %.6f" % ((wr / Om) ** 2, np.sin(Om * T / 2) ** 2))
print("p closed form = %.6f, p integrated = %.6f" % (pA, pA_num))
print("beta = %.6f rad = %.3f deg" % (bA, np.degrees(bA)))
print("cos(beta/2) = %.6f, sin(beta/2) = %.6f" % (np.cos(bA / 2), np.sin(bA / 2)))
print("P(m->m') from d^2, columns m' = 2 1 0 -1 -2")
for c in range(n + 1):
    print("  m=%+d: %s" % (m[c], row((d_formula(bA, n) ** 2)[:, c])))
print("max |integrated - d^2| = %.0e" % errA)
tk = terms(np.cos(bA / 2), np.sin(bA / 2), n, 2, 1)
assert abs(sum(tk) ** 2 - PA[2, 1]) < 1e-8
print("d_{0,1}: terms %.6f %.6f, sum %.6f, square %.6f" % (tk[0], tk[1], sum(tk), sum(tk) ** 2))
print("mean m' from m=2: integrated %.6f, 2(1-2p) = %.6f" % ((m @ PA)[0], 2 * (1 - 2 * pA)))
print("Omega t = %.6f rad; max error of d^2 at that angle = %.4f" % (Om * T, err_wrong))

# ---- failure with a quadratic term
q = 0.1
assert abs(abs(evolve(wA, 1, 0, T, q)[1, 0]) ** 2 - pA) < 1e-9
Pq = abs(evolve(wA, n, 0, T, q)) ** 2
grid = np.linspace(0, 1, 501)
misfit = np.array([np.abs(Pq - P_poly(pp, n)).max() for pp in grid])
assert misfit.min() > 0.02
print("with q Jz^2, q = %g rad/us:" % q)
print("  m=+2: %s" % row(Pq[:, 0]))
print("  m=-2: %s" % row(Pq[:, 4]))
print("  max error at true p = %.4f" % np.abs(Pq - P_poly(pA, n)).max())
print("  best p = %.3f still has max error %.4f" % (grid[misfit.argmin()], misfit.min()))

# ---- failure for an ensemble of two pulse lengths
T2 = 2.0
p2 = p_rabi(T2)
Pbar = (PA + abs(evolve(wA, n, 0, T2)) ** 2) / 2
pbar = (pA + p2) / 2
assert abs(Pbar[4, 0] - (pA ** 4 + p2 ** 4) / 2) < 1e-8
assert abs(Pbar[4, 0] - pbar ** 4) > 0.05
assert np.abs(m @ Pbar - m * (1 - 2 * pbar)).max() < 1e-8
print("mixture of %g and %g us: p(short) = %.6f, mean p = %.6f" % (T2, T, p2, pbar))
print("  mean P(2->-2) = %.6f, (mean p)^4 = %.6f" % (Pbar[4, 0], pbar ** 4))
print("  mean m' from m=2 = %.6f, 2(1-2 mean p) = %.6f" % ((m @ Pbar)[0], 2 * (1 - 2 * pbar)))

# ---- example B: field reversal, axes along the instantaneous field
Bx, rate, Th = 10.0, 5.0, 40.0
wB = lambda t: (gyro * Bx, 0.0, -gyro * rate * t)
follow = lambda k: abs(axis_states(wB(Th), k).conj().T @ evolve(wB, k, -Th, Th)
                       @ axis_states(wB(-Th), k)) ** 2
pB = follow(1)[1, 0]
bB = beta_of(pB)
PB = follow(n)
errB = np.abs(PB - d_formula(bB, n) ** 2).max()
assert errB < 1e-7
print("B: Bx = %g uT, Bz = -%g uT/us * t, |t| <= %g us" % (Bx, rate, Th))
print("wx = %.6f rad/us, |wz| at ends = %.6f rad/us" % (gyro * Bx, gyro * rate * Th))
print("p integrated = %.6f" % pB)
print("beta = %.6f rad = %.3f deg" % (bB, np.degrees(bB)))
for c in range(3):
    print("  m=%+d: %s" % (m[c], row((d_formula(bB, n) ** 2)[:, c])))
print("max |integrated - d^2| = %.0e" % errB)
print("no test failed")
```

Output:

```
irregular field: p (z axes) = 0.082047, p (tilted axes) = 0.612708
  j=1.0 max error: amplitude 2e-12, P 9e-12, P tilted 7e-12
  j=1.5 max error: amplitude 4e-12, P 1e-11, P tilted 6e-12
  j=2.0 max error: amplitude 5e-12, P 1e-11, P tilted 7e-12
  j=3.5 max error: amplitude 1e-11, P 1e-11, P tilted 6e-12
A: j = 2, g = 0.5, g*muB/hbar = 0.0439705 rad/(us uT)
B0 = 100 uT, B1 = 10 uT, drive = 4.2 rad/us, t = 5 us
w0 = 4.397050, w1 = 0.439705 rad/us
detuning = 0.197050, Omega = 0.481839 rad/us
w1^2/Omega^2 = 0.832757, sin^2(Omega t/2) = 0.871787
p closed form = 0.725987, p integrated = 0.725987
beta = 2.039773 rad = 116.870 deg
cos(beta/2) = 0.523463, sin(beta/2) = 0.852049
P(m->m') from d^2, columns m' = 2 1 0 -1 -2
  m=+2: 0.00564 0.05975 0.23744 0.41939 0.27779
  m=+1: 0.05975 0.27218 0.24382 0.00486 0.41939
  m=+0: 0.23744 0.24382 0.03747 0.24382 0.23744
  m=-1: 0.41939 0.00486 0.24382 0.27218 0.05975
  m=-2: 0.27779 0.41939 0.23744 0.05975 0.00564
max |integrated - d^2| = 2e-12
d_{0,1}: terms 0.299362 -0.793148, sum -0.493786, square 0.243825
mean m' from m=2: integrated -0.903947, 2(1-2p) = -0.903947
Omega t = 2.409197 rad; max error of d^2 at that angle = 0.2998
with q Jz^2, q = 0.1 rad/us:
  m=+2: 0.10317 0.18868 0.23010 0.22942 0.24862
  m=-2: 0.24862 0.54919 0.15861 0.03448 0.00910
  max error at true p = 0.2412
  best p = 0.738 still has max error 0.2222
mixture of 2 and 5 us: p(short) = 0.178833, mean p = 0.452410
  mean P(2->-2) = 0.139406, (mean p)^4 = 0.041892
  mean m' from m=2 = 0.190359, 2(1-2 mean p) = 0.190359
B: Bx = 10 uT, Bz = -5 uT/us * t, |t| <= 40 us
wx = 0.439705 rad/us, |wz| at ends = 8.794100 rad/us
p integrated = 0.251336
beta = 1.050281 rad = 60.177 deg
  m=+2: 0.31416 0.42187 0.21244 0.04755 0.00399
  m=+1: 0.42187 0.00002 0.27924 0.25133 0.04755
  m=+0: 0.21244 0.27924 0.01664 0.27924 0.21244
max |integrated - d^2| = 8e-11
no test failed
```
